# Lévy heat spreading by Debye phonons with power-law lifetimes: a program that tests the result

```python
"""Levy heat spreading by Debye phonons with scattering rate gamma ~ omega^n.

Model: every collision redraws the phonon's frequency and direction, with
frequencies weighted by heat capacity times gamma.  Elastic collisions, which
keep the frequency, do not give the law below.

Result under test: in this model, for n > 3, a planar heat pulse has, at long
times, the Fourier transform exp(-D |xi|^alpha t), alpha = 1 + 3/n, beta = 3/n,
D = b pi beta v^alpha gamma_D^(-beta) / (2 (2+beta) cos(pi beta/2)).
y = omega/omega_D, v = speed, gamma_D = rate at the Debye cutoff omega_D,
b = classical heat capacity / actual heat capacity, k = v |xi|.
The tests use reduced units v = gamma_D = 1; the example uses eV, angstrom
and times in hbar/eV.  Averages run over modes weighted by heat capacity.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import gamma as Gamma

# Composite Gauss quadrature in ln(y), y from exp(-40) to 1
nodes, node_weights = np.polynomial.legendre.leggauss(12)
edges = np.linspace(-40.0, 0.0, 161)
half = 0.5 * (edges[1] - edges[0])
log_y = (edges[:-1, None] + half * (1 + nodes)).ravel()
Y = np.exp(log_y)
CLASSICAL = 3 * Y**3 * np.tile(half * node_weights, 160)


def average(values, weight=CLASSICAL):
    return np.sum(weight * values)


def f_angle(w):
    """1 - w arctan(1/w), with its series at large w to avoid cancellation."""
    big = np.maximum(w, 100.0)
    series = 1 / (3 * big**2) - 1 / (5 * big**4) + 1 / (7 * big**6)
    small = np.minimum(w, 100.0)
    return np.where(w > 100, series, 1 - small * np.arctan2(1.0, small))


def psi(k, rate, weight=CLASSICAL):
    return average(rate * f_angle(rate / k), weight)


def energy_transform(k, s, rate):
    L = np.arctan2(k, s + rate) / k
    M = average(rate * L)
    return M**2 / (s * M + average(rate * f_angle((s + rate) / k))) + average(L)


def levy_coefficient(n):
    beta = 3 / n
    return np.pi * beta / (2 * (2 + beta) * np.cos(np.pi * beta / 2))


def thermal_weight(debye_over_kT):
    x = debye_over_kT * Y / 2
    raw = CLASSICAL * (x / np.sinh(x))**2
    return raw / raw.sum(), 1 / raw.sum()


def peak_density(t, rate, weight, D, alpha):
    """Peak of the inverse Fourier transform of exp(-psi t)."""
    z = np.linspace(-18, 3.5, 431)
    k = (D * t)**(-1 / alpha) * np.exp(z)
    decay = np.array([np.exp(-psi(q, rate, weight) * t) for q in k])
    return np.sum(k * decay) * (z[1] - z[0]) / np.pi


def mean_square(t, rate, weight=CLASSICAL):
    """Double time integral of (2/3) <exp(-rate t)>."""
    x = rate * t
    safe = np.maximum(x, 1e-3)
    g = np.where(x < 1e-3, 0.5 - x / 6, (np.expm1(-safe) + safe) / safe**2)
    return 2 / 3 * t**2 * average(g, weight)


# Asymptotic coefficient, cutoff correction and the Laplace scaling limit
for n in (4, 5, 8):
    beta, alpha, D = 3 / n, 1 + 3 / n, levy_coefficient(n)
    k = 1e-20
    assert abs(psi(k, Y**n) / (D * k**alpha) - 1) < 1e-4
    for ratio in (0.3, 1.0, 3.0):
        s = ratio * D * k**alpha
        assert abs(s * energy_transform(k, s, Y**n) - ratio / (1 + ratio)) < 1e-4
    k = 1e-3
    correction = (D * k**alpha - psi(k, Y**n)) / k**2
    assert abs(correction / (beta / (3 * (1 - beta))) - 1) < 1e-3

# Limiting cases: n = 2 is diffusive, n = 3 has a logarithm
assert abs(psi(1e-16, Y**2) / 1e-32 - 1) < 1e-5
log_step = psi(1e-12, Y**3) / 1e-24 - psi(1e-8, Y**3) / 1e-16
assert abs(log_step - np.log(1e4) / 3) < 1e-5

# An added omega^2 rate restores diffusion, after a Levy window if it is weak
g = 1e-2
closed_diffusivity = np.arctan(1 / np.sqrt(g)) / np.sqrt(g)
assert abs(psi(1e-16, Y**4 + g * Y**2) / 1e-32 / closed_diffusivity - 1) < 1e-5
mixed = Y**4 + 1e-10 * Y**2
window_slope = np.log(psi(1.1e-10, mixed) / psi(1e-10, mixed)) / np.log(1.1)
assert abs(window_slope - 1.75) < 2e-3

# Finite temperature multiplies the coefficient by b
n, beta, alpha = 4, 0.75, 1.75
D4 = levy_coefficient(n)
cold_weight, cold_b = thermal_weight(4.0)
assert cold_b > 1.5
assert abs(psi(1e-28, Y**n, cold_weight) / (cold_b * D4 * 1e-28**alpha) - 1) < 1e-4

# Peak and variance laws at very long time
t = 1e36
levy_peak = Gamma(1 + 1 / alpha) / (np.pi * (D4 * t)**(1 / alpha))
assert abs(peak_density(t, Y**n, CLASSICAL, D4, alpha) / levy_peak - 1) < 1e-4
t = 1e24
variance_law = 2 * Gamma(1 + beta) * t**(2 - beta) / (3 * (1 - beta) * (2 - beta))
assert abs(mean_square(t, Y**n) / variance_law - 1) < 1e-4
variance_cold = mean_square(t, Y**n, cold_weight)
assert abs(variance_cold / (cold_b * variance_law) - 1) < 1e-4

# Tail of the limit law, by Fourier inversion along a rotated ray
x, phi = 100.0, np.pi / 4
turn = np.exp(1j * phi)


def ray(r):
    return (turn * np.exp(1j * x * r * turn - (r * turn)**alpha)).real / np.pi


density = quad(ray, 0, 0.6, epsabs=1e-13, epsrel=1e-12, limit=400)[0]
tail = Gamma(1 + alpha) * np.sin(np.pi * alpha / 2) / (np.pi * x**(1 + alpha))
assert abs(density / tail - 1) < 5e-3

# Boltzmann operator on discrete modes: frequency times direction cosine
zn, zw = np.polynomial.legendre.leggauss(36)
mn, mw = np.polynomial.legendre.leggauss(10)
grid_y = np.exp(2.5 * (zn - 1))
grid_p = 3 * grid_y**3 * 2.5 * zw
grid_mu = np.concatenate([-(1 + mn) / 2, (1 + mn) / 2])
grid_mw = np.concatenate([mw, mw]) / 4
mode_weight = np.outer(grid_p, grid_mw).ravel()
mode_rate = np.repeat(grid_y**n, 20)
mode_mu = np.tile(grid_mu, 36)
root = np.sqrt(mode_weight)


def boltzmann_operator(k):
    emission = root * mode_rate
    op = np.outer(emission, emission) / np.sum(mode_weight * mode_rate)
    return op - np.diag(mode_rate + 1j * k * mode_mu)


k, s = 0.2, 0.05
resolvent = np.linalg.solve(s * np.eye(720) - boltzmann_operator(k), root)
direct = (root @ resolvent).real
closed = energy_transform(k, s, Y**n)
assert abs(direct / closed - 1) < 1e-3

k_time = 1e-5
eigenvalues, vectors = np.linalg.eig(boltzmann_operator(k_time))
amplitudes = (root @ vectors) * np.linalg.solve(vectors, root.astype(complex))
time_rows = []
for ratio in (0.5, 1.0, 2.0):
    t = ratio / (D4 * k_time**alpha)
    evolved = np.sum(amplitudes * np.exp(eigenvalues * t)).real
    predicted = np.exp(-psi(k_time, Y**n) * t)
    # coarse mode grid and ballistic terms of order k^beta set the tolerance
    assert abs(evolved - predicted) < 3e-3
    time_rows.append((ratio, evolved, predicted, np.exp(-ratio)))

# Random flights: re-emission with weight p*gamma, isotropic directions
rng = np.random.default_rng(7)
walkers, t_walk = 200000, 200.0
position = np.zeros(walkers)
remaining = np.full(walkers, t_walk)
active = np.arange(walkers)
y = rng.random(walkers)**(1 / 3)
while active.size:
    flight = rng.exponential(size=active.size) / y**n
    flight = np.minimum(flight, remaining[active])
    position[active] += flight * rng.uniform(-1, 1, active.size)
    remaining[active] -= flight
    active = active[remaining[active] > 0]
    y = rng.random(active.size)**(1 / (n + 3))
walk_variance = np.mean(position**2)
exact_variance = mean_square(t_walk, Y**n)
assert abs(walk_variance / exact_variance - 1) < 0.04  # sampling noise
emitted = rng.random(2000000)**(1 / (n + 3))
paths = rng.exponential(size=emitted.size) / emitted**n
survival = np.mean(paths > 20)
survival_law = Gamma(1 + alpha) * 20**(-alpha)
assert abs(survival / survival_law - 1) < 0.04  # sampling noise

# Worked example in eV and angstrom
omega_D, speed, rate_D, kT = 0.04, 0.03, 0.004, 0.03
weight, b = thermal_weight(omega_D / kT)
length_unit = speed / rate_D
D_reduced = b * D4
D_example = D_reduced * speed**alpha * rate_D**(-beta)
hbar_eV_s = constants.hbar / constants.e
print("Tests, reduced units v = gamma_D = 1, n = 4, b = 1")
print(f"D_alpha = {D4:.5f}")
print(f"E(k=0.2, s=0.05): operator {direct:.5f}, formula {closed:.5f}")
print("Decay at k = 1e-5; t in 1/(D_alpha k^alpha)")
for ratio, evolved, predicted, levy in time_rows:
    print(f"t={ratio:.1f}: operator {evolved:.4f}, exp(-psi t) {predicted:.4f},"
          f" Levy {levy:.4f}")
print(f"variance at t=200: flights {walk_variance:.0f}, formula {exact_variance:.0f}")
print(f"paths > 20: sampled {survival:.5f}, law {survival_law:.5f}")
print("Worked example, n = 4")
print(f"omega_D = {omega_D} eV, v = {speed} eV angstrom")
print(f"gamma_D = {rate_D} eV, k_B T = {kT} eV")
print(f"alpha = {alpha}, peak decay exponent 1/alpha = {1/alpha:.4f}")
print(f"variance growth exponent 3-alpha = {3-alpha:.2f}")
print(f"mean free path at cutoff = {length_unit:.2f} angstrom")
print(f"heat-capacity factor b = {b:.4f}")
print(f"D_alpha = {D_example:.4f} eV angstrom^1.75")
print(f"D_alpha = {D_example / hbar_eV_s * 1e-10**alpha:.4e} m^1.75/s")
for t in (1e7, 1e9, 1e11):
    tr = t * rate_D
    scale = (D_reduced * tr)**(1 / alpha)
    limit_peak = Gamma(1 + 1 / alpha) / (np.pi * scale) / length_unit
    full = peak_density(tr, Y**n, weight, D_reduced, alpha)
    later = peak_density(1.1 * tr, Y**n, weight, D_reduced, alpha)
    slope = -np.log(later / full) / np.log(1.1)
    ratio = psi(1 / scale, Y**n, weight) * tr
    rms = np.sqrt(mean_square(tr, Y**n, weight)) * length_unit
    print(f"t = {t:.0e} hbar/eV = {t * hbar_eV_s * 1e6:.4g} microseconds")
    print(f"  Levy length (D t)^(1/alpha) = {scale * length_unit:.4e} angstrom"
          f" = {scale * length_unit * 1e-4:.4g} micrometres")
    print(f"  psi/(D xi^alpha) at xi = 1/length: {ratio:.4f}")
    print(f"  phonon energy with path = length: {omega_D * scale**(-1/n):.3e} eV")
    print(f"  peak: limit law {limit_peak:.4e}, full psi {full / length_unit:.4e}"
          " 1/angstrom")
    print(f"  peak decay exponent from exp(-psi t) = {slope:.4f}")
    print(f"  rms spread = {rms:.4e}, front v t = {speed * t:.4e} angstrom")
g_example = 0.01
diffusivity = average(1 / (Y**4 + g_example * Y**2), weight) / 3
crossing = (diffusivity / D_reduced)**(1 / (2 - alpha)) * length_unit
print(f"added omega^2 rate at cutoff = {g_example * rate_D:.1e} eV")
print(f"restored diffusivity = {diffusivity * speed**2 / rate_D:.4f} eV angstrom^2")
print(f"length where Levy and diffusive laws meet = {crossing:.3e} angstrom"
      f" = {crossing * 1e-4:.3g} micrometres")
print("success")
```

It prints:

```
Tests, reduced units v = gamma_D = 1, n = 4, b = 1
D_alpha = 1.11946
E(k=0.2, s=0.05): operator 11.77505, formula 11.77505
Decay at k = 1e-5; t in 1/(D_alpha k^alpha)
t=0.5: operator 0.6219, exp(-psi t) 0.6220, Levy 0.6065
t=1.0: operator 0.3867, exp(-psi t) 0.3868, Levy 0.3679
t=2.0: operator 0.1496, exp(-psi t) 0.1496, Levy 0.1353
variance at t=200: flights 1075, formula 1075
paths > 20: sampled 0.00847, law 0.00850
Worked example, n = 4
omega_D = 0.04 eV, v = 0.03 eV angstrom
gamma_D = 0.004 eV, k_B T = 0.03 eV
alpha = 1.75, peak decay exponent 1/alpha = 0.5714
variance growth exponent 3-alpha = 1.25
mean free path at cutoff = 7.50 angstrom
heat-capacity factor b = 1.0912
D_alpha = 0.1661 eV angstrom^1.75
D_alpha = 7.9790e-04 m^1.75/s
t = 1e+07 hbar/eV = 0.006582 microseconds
  Levy length (D t)^(1/alpha) = 3.5848e+03 angstrom = 0.3585 micrometres
  psi/(D xi^alpha) at xi = 1/length: 0.7872
  phonon energy with path = length: 8.555e-03 eV
  peak: limit law 7.9082e-05, full psi 9.1578e-05 1/angstrom
  peak decay exponent from exp(-psi t) = 0.5955
  rms spread = 7.9070e+03, front v t = 3.0000e+05 angstrom
t = 1e+09 hbar/eV = 0.6582 microseconds
  Levy length (D t)^(1/alpha) = 4.9811e+04 angstrom = 4.981 micrometres
  psi/(D xi^alpha) at xi = 1/length: 0.8883
  phonon energy with path = length: 4.431e-03 eV
  peak: limit law 5.6914e-06, full psi 6.1086e-06 1/angstrom
  peak decay exponent from exp(-psi t) = 0.5822
  rms spread = 1.4480e+05, front v t = 3.0000e+07 angstrom
t = 1e+11 hbar/eV = 65.82 microseconds
  Levy length (D t)^(1/alpha) = 6.9212e+05 angstrom = 69.21 micrometres
  psi/(D xi^alpha) at xi = 1/length: 0.9418
  phonon energy with path = length: 2.295e-03 eV
  peak: limit law 4.0960e-07, full psi 4.2438e-07 1/angstrom
  peak decay exponent from exp(-psi t) = 0.5766
  rms spread = 2.5983e+06, front v t = 3.0000e+09 angstrom
added omega^2 rate at cutoff = 4.0e-05 eV
restored diffusivity = 3.5817 eV angstrom^2
length where Levy and diffusive laws meet = 2.163e+05 angstrom = 21.6 micrometres
success
```
